# Why Transverse Optical Phonons in GaAs Have No Fröhlich Coupling

Take two optical lattice waves in GaAs, both with wavelength 20 nm and both with a relative displacement of the two sublattices of amplitude 0.001 nm. In one the displacement is perpendicular to the wavevector, in the other parallel. The transverse wave carries a total polarisation of 0.78 µC/cm², the longitudinal wave 0.072 µC/cm². Yet the longitudinal wave produces an electrostatic potential of amplitude 0.26 V, and the transverse wave, in the same model, produces none. The wave with the larger polarisation is the one that an electron near the bottom of the conduction band hardly feels.

An electron responds to the potential, the potential comes from charge, and the charge comes from the spatial variation of the polarisation along its own direction.

## The charge left behind by a polarisation wave

The algebra uses atomic units, $\hbar=e=m_e=4\pi\varepsilon_0=1$. Let $\mathbf u=\mathbf u_{\rm Ga}-\mathbf u_{\rm As}$ be the relative displacement in a cell of volume $\Omega$, varying as $\mathbf u\,e^{i\mathbf q\cdot\mathbf r}$. The wavelength is long compared with the lattice constant. It is also short compared with that of light at the phonon frequency, $q\gg\omega/c$, so that the electric field follows from electrostatics.

The Born charge $Z$ is the dipole moment per cell produced by a unit relative displacement when the macroscopic field is held at zero. In a cubic crystal it is a single number, so

$$\mathbf P_{\rm ion}=\frac{Z\mathbf u}{\Omega}.$$

The label "ionic" covers the electronic charge that is dragged along at zero field.

When a medium becomes polarised, the charge that crosses a unit area with normal $\mathbf n$ is $\mathbf P\cdot\mathbf n$. The charge leaving a small volume is the integral of this over its surface, which equals the volume integral of $\nabla\cdot\mathbf P$. The volume was neutral, so it is left with the density $-\nabla\cdot\mathbf P$. For the plane wave, $\nabla$ becomes $i\mathbf q$:

$$\rho_{\rm ion}=-i\mathbf q\cdot\mathbf P_{\rm ion}=-\frac{iZ}{\Omega}\,\mathbf q\cdot\mathbf u .$$

Consider the planes perpendicular to $\mathbf q$, on which the phase is constant. A transverse displacement slides each plane within itself. As much charge enters any region of the plane as leaves it, because all its neighbours in the plane move alike. A longitudinal displacement moves the planes along $\mathbf q$ by unequal amounts, and charge accumulates where more arrives than departs.

## The potential, with the electrons responding

The valence electrons are polarised by any macroscopic field $\mathbf E$, so the total polarisation is $\mathbf P=\mathbf P_{\rm ion}+\chi\mathbf E$. The electronic dielectric constant is $\varepsilon_\infty=1+4\pi\chi$. Without free charge, $\nabla\cdot(\mathbf E+4\pi\mathbf P)=0$, which reads

$$i\mathbf q\cdot\left(\varepsilon_\infty\mathbf E+4\pi\mathbf P_{\rm ion}\right)=0 .$$

An electrostatic field is $\mathbf E=-i\mathbf q\phi$, hence $i\mathbf q\cdot\mathbf E=q^2\phi$, and

$$\varepsilon_\infty q^2\phi=-4\pi i\,\mathbf q\cdot\mathbf P_{\rm ion}=4\pi\rho_{\rm ion},
\qquad
\phi=-\frac{4\pi iZ}{\varepsilon_\infty\Omega}\,\frac{\mathbf q\cdot\mathbf u}{q^2}.$$

The total bound charge, electrons included, is $i\mathbf q\cdot\mathbf E/4\pi=q^2\phi/4\pi=\rho_{\rm ion}/\varepsilon_\infty$.

For a transverse wave $\mathbf q\cdot\mathbf u=0$. Charge, potential and field all vanish, and the polarisation keeps its full value $\mathbf P_{\rm ion}$. For a longitudinal wave $\mathbf u$ is parallel to $\mathbf q$, and

$$\mathbf E=-i\mathbf q\phi=-\frac{4\pi}{\varepsilon_\infty}\mathbf P_{\rm ion},
\qquad
\mathbf P=\mathbf P_{\rm ion}\left(1-\frac{4\pi\chi}{\varepsilon_\infty}\right)=\frac{\mathbf P_{\rm ion}}{\varepsilon_\infty}.$$

The last step uses $\varepsilon_\infty-4\pi\chi=1$. The field of the longitudinal wave opposes the ionic polarisation and drives the electrons to cancel most of it. This explains the opening numbers: with $\varepsilon_\infty=10.9$ the two polarisations differ by that factor, $0.7817/10.9=0.0717$ µC/cm².

The other figures follow from $Z=2.2$ and $\Omega=0.04509$ nm³. The wavevector is $q=2\pi/20=0.3142$ nm⁻¹, and $P_{\rm ion}=2.2\times0.001/0.04509=0.0488$ e/nm². The longitudinal wave has ionic charge density $qP_{\rm ion}=0.0153$ e/nm³ and total bound charge density $0.0153/10.9=0.0014$ e/nm³. In SI units its field is the total polarisation divided by $\varepsilon_0=8.854\times10^{-14}$ F/cm:

$$\frac{7.17\times10^{-8}\ \text{C/cm}^2}{8.854\times10^{-14}\ \text{F/cm}}=0.81\ \text{MV/cm}=0.081\ \text{V/nm}.$$

Dividing by $q$ gives the potential amplitude, $0.081/0.3142=0.258$ V. A finite-difference solution of Poisson's equation with the polarisable background gives 0.2578 V as well.

The argument can be tested without using $\nabla\cdot\mathbf P$ at all. Place a point dipole $\mathbf p(\mathbf R)\propto\mathbf u\sin(\mathbf q\cdot\mathbf R)$ on every site of a face-centred cubic lattice. Add their potentials $\mathbf p\cdot(\mathbf r-\mathbf R)/|\mathbf r-\mathbf R|^3$ at the site $\mathbf r=0$, where the dipole itself is zero and the potential of the wave is largest in magnitude. The sum was done for $\mathbf q$ along [210] with $qa=0.5$, where $a$ is the lattice constant, and with no electronic screening. It used a smooth cutoff at two lengths and extrapolation to infinite length. For a polarisation $P\sin(\mathbf q\cdot\mathbf r)$ along $\mathbf q$, the charge density at the origin is $-qP$ and the expected potential is $-4\pi P/q$. The longitudinal sum agrees with this value to within 1 %. The transverse sum, for $\mathbf u$ along $[\bar120]$, is $6\times10^{-6}$ of that value in magnitude. Each transverse dipole has a potential of its own; the potentials cancel in the sum, up to this small remainder, a lattice correction that falls as $(qa)^4$.

## The same field stiffens the longitudinal mode

The macroscopic field also acts on the ions. It pushes the sublattices with forces $Z\mathbf E$ and $-Z\mathbf E$. Subtracting the two accelerations gives an equation for $\mathbf u$ with the reduced mass $\mu$:

$$\mu\ddot{\mathbf u}=-\mu\omega_T^2\mathbf u+Z\mathbf E .$$

Here $\omega_T$ is by definition the frequency at zero macroscopic field, which is the condition in both transverse modes. In the longitudinal mode $\mathbf E=-4\pi Z\mathbf u/(\varepsilon_\infty\Omega)$. With $\ddot{\mathbf u}=-\omega_L^2\mathbf u$ this gives

$$\omega_L^2=\omega_T^2+\frac{4\pi Z^2}{\varepsilon_\infty\mu\Omega}.$$

The splitting is thus a measure of the field that scatters electrons. It can be written in dielectric constants. In a static uniform field $\mathbf u=Z\mathbf E/(\mu\omega_T^2)$, and the ions add $4\pi P_{\rm ion}/E$ to the electronic dielectric constant:

$$\varepsilon_s=\varepsilon_\infty+\frac{4\pi Z^2}{\Omega\mu\omega_T^2},
\qquad
\frac{\varepsilon_s}{\varepsilon_\infty}=1+\frac{\omega_L^2-\omega_T^2}{\omega_T^2}=\frac{\omega_L^2}{\omega_T^2}.$$

With $\omega_T=0.0332$ eV as input, the model gives $\omega_L=0.0362$ eV and $\varepsilon_s=12.9$.

## From potential to scattering rate

In a crystal of $N_c$ cells and volume $V=N_c\Omega$, write $\mathbf u(\mathbf R)=N_c^{-1/2}\sum_{\mathbf q}\hat{\mathbf e}\,Q_{\mathbf q}e^{i\mathbf q\cdot\mathbf R}$ for one branch with unit polarisation vector $\hat{\mathbf e}$. The factor $N_c^{-1/2}$ makes each $Q_{\mathbf q}$ an oscillator of mass $\mu$ and frequency $\omega$. Its matrix element for the creation or removal of one quantum is therefore $(2\mu\omega)^{-1/2}$, times the square root of $N+1$ or $N$, where $N$ is the thermal occupation.

An electron has energy $-\phi$. Near the $\Gamma$ minimum the cell-periodic parts of its initial and final states are nearly the same, so the smooth potential acts on plane waves. Leaving the occupation factor aside,

$$|M_{\mathbf q}|^2=\left(\frac{4\pi Z}{\varepsilon_\infty\Omega q}\right)^2\frac{(\hat{\mathbf q}\cdot\hat{\mathbf e})^2}{2\mu N_c\omega}
=\frac{4\pi Z^2}{\varepsilon_\infty\mu\Omega}\;\frac{2\pi}{\varepsilon_\infty Vq^2\omega}\,(\hat{\mathbf q}\cdot\hat{\mathbf e})^2 .$$

The first factor on the right is $\omega_L^2-\omega_T^2=\omega_L^2(1-\varepsilon_\infty/\varepsilon_s)$. For the longitudinal branch $\omega=\omega_L$ and $\hat{\mathbf q}\cdot\hat{\mathbf e}=1$ in magnitude, which leaves the Fröhlich coupling

$$|M_{\mathbf q}|^2=\frac{2\pi\omega_L}{Vq^2}\,\beta,\qquad \beta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

For each transverse branch $\hat{\mathbf q}\cdot\hat{\mathbf e}=0$ and the coupling is zero. The Born charge is the same in all three branches; what differs is the geometrical factor.

For a parabolic band of mass $m$, the golden rule for absorption by an electron of wavevector $k$ is

$$W_{\rm abs}=2\pi N\frac{V}{(2\pi)^3}\int 2\pi q^2dq\int_{-1}^{1}dc\;|M_{\mathbf q}|^2\,\delta\!\left(\frac{kqc}{m}+\frac{q^2}{2m}-\omega_L\right),$$

where $c$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. The argument of the delta function changes with $c$ at the rate $kq/m$, so the inner integral gives $m/(kq)$ whenever energy can be conserved. That requires $q$ to lie between $k'-k$ and $k'+k$, with $k'$ the final wavevector. The numerical factors multiply to $2\pi\cdot2\pi\cdot2\pi/(2\pi)^3=1$, and

$$W_{\rm abs}=N\beta\omega_L\frac mk\int_{k'-k}^{k'+k}\frac{dq}{q}
=N\beta\omega_L\frac mk\ln\frac{k'+k}{k'-k}.$$

Emission has $N+1$ in place of $N$ and $k-k'$ in the denominator of the logarithm. It requires an electron energy above $\omega_L$.

Take an electron of 0.10 eV at 300 K with $m=0.067$. Then $k=0.4193$ nm⁻¹, and $k'$ is 0.4894 nm⁻¹ after absorption and 0.3350 nm⁻¹ after emission. The logarithms are 2.56 and 2.19. With the energy unit 27.21 eV and the length unit 0.05292 nm, $\omega_L=0.001329$ and $k=0.02219$, so that

$$\beta\omega_L\frac mk=0.01446\times0.001329\times\frac{0.067}{0.02219}=5.80\times10^{-5}.$$

Division by the time unit $2.419\times10^{-17}$ s gives $2.40\times10^{12}$ s⁻¹. With $N=0.328$, absorption contributes $2.0\times10^{12}$ s⁻¹ and emission $7.0\times10^{12}$ s⁻¹. The sum, $9.0\times10^{12}$ s⁻¹, corresponds to a mean time of 0.11 ps between scattering events. This is not a momentum relaxation time, since the $1/q^2$ coupling favours small deflections.

A separate calculation found the three modes for each $\mathbf q$ by diagonalising the force matrix and integrated numerically over final directions. It reproduces the total rate. Its transverse share is $10^{-30}$ of the longitudinal rate, which is rounding error.

## What remains of the transverse coupling

The zero belongs to the dipolar potential that grows as $1/q$. Weaker couplings might survive, and crystal symmetry decides which.

Consider first a uniform displacement, $q\to0$ with no macroscopic field. To first order it could shift the energy of the $\Gamma$ conduction state by $\mathbf c\cdot\mathbf u$ with some constant vector $\mathbf c$. The state is s-like and, apart from spin, nondegenerate, so the shift must be unchanged by every symmetry operation of the tetrahedral group. The twofold rotation about $x$ reverses $u_y$ and $u_z$, which forces $c_y=c_z=0$. The rotation about $y$ forces $c_x=0$. No such shift exists.

Next, a displacement can deform the electron cloud and induce a quadrupole moment linear in $\mathbf u$. Its coefficients carry three indices, two for the quadrupole and one for the displacement. The same twofold rotations demand that $x$, $y$ and $z$ appear in these indices with equal parity. Three indices in all then leave one $x$, one $y$ and one $z$. The remaining operations make the surviving coefficients equal, say to $Q$. A quadrupole density $Q_{ij}$ has charge density $\tfrac12\partial_i\partial_jQ_{ij}$, summed over indices, so

$$\rho_Q=-\frac{Q}{\Omega}\left(q_yq_zu_x+q_zq_xu_y+q_xq_yu_z\right).$$

This need not vanish for a transverse wave. For $\mathbf q$ along [110] and $\mathbf u$ along $z$, $q_xq_y=q^2/2$. The potential $4\pi\rho_Q/(\varepsilon_\infty q^2)$ then has magnitude $2\pi Qu/(\varepsilon_\infty\Omega)$, independent of $q$. Relative to the longitudinal potential at equal displacement it is

$$\frac{2\pi Q}{4\pi Z/q}=\frac{qQ}{2Z}.$$

With an assumed $Q=0.6$ e nm and $q=0.3142$ nm⁻¹ the ratio is 0.04. For a displacement held exactly transverse, this potential, integrated over all final states of the 0.10 eV electron, would give a rate of about $1.4\times10^{-3}$ of the longitudinal one. Such a displacement is not a normal mode, however, because the field of $\rho_Q$ points along $\mathbf q$ and pushes the ions. The component of the equation of motion along $\mathbf q$ reads $\mu(\omega_T^2-\omega^2)u_L=ZE_L$, so a mode at $\omega=\omega_T$ must have $E_L=0$. The mode acquires a longitudinal displacement $u_L$, a quarter period out of phase, whose ionic charge cancels $\rho_Q$. For $\mathbf q$ along [110] this requires $Zq|u_L|=Qq^2u/2$, or $|u_L|/u=qQ/2Z$. The ratio 0.04 is thus the tilt of the mode, and the quadrupole leaves the transverse phonon of a polar crystal without a macroscopic potential at this order.

A remnant that survives comes from the band. Away from $\Gamma$ the conduction state acquires some p-like character, estimated here as a weight of 0.055 at 0.10 eV. A p-like state can couple directly to the displacement. Multiplying this weight by an assumed optical deformation potential of 40 eV and dividing by the lattice constant, 0.565 nm, gives about 3.9 eV/nm for each transverse branch. The resulting rate is about $7\times10^{-4}$ of the longitudinal one. This ignores the directions of the p-like orbitals, which on average reduce the coupling. It also leaves out a direct coupling between the s-like and p-like parts of the states, which does not vanish exactly for a transverse wave. The figure rests on an assumed strength. It suggests a transverse rate below one thousandth of the longitudinal one, and its digits carry no further meaning.

Two other departures are smaller. In a general direction, short-range forces mix a little longitudinal motion into the transverse modes. With an assumed anisotropy of 0.2 in the dispersion, this contributes $1.5\times10^{-7}$ of the longitudinal rate.

The other departure is retardation. A transverse polarisation that changes in time is a current and induces a transverse electric field. Maxwell's equations for a transverse wave give $c^2q^2E=\omega^2(\varepsilon_\infty E+4\pi P_{\rm ion})$, with $c$ now the speed of light. Hence

$$E=\frac{4\pi P_{\rm ion}\,\omega^2}{c^2q^2-\varepsilon_\infty\omega^2}.$$

An electron of speed $v$ couples to the vector potential of this field with an energy of order $vE/\omega$. The longitudinal energy is $4\pi P_{\rm ion}/(\varepsilon_\infty q)$. At the smallest wavevector the electron can exchange with a transverse phonon, 0.0646 nm⁻¹, the ratio of the two is at most about $7\times10^{-5}$ in amplitude, since only the part of the velocity perpendicular to $\mathbf q$ couples to a transverse field. For $q$ comparable with $\omega/c$ the field is no longer small, and the electrostatic argument does not apply.

## Where transverse phonons do act

The symmetry argument used the $\Gamma$ conduction state, and it fails for some others. The states at the top of the valence band are p-like and degenerate. Their energies form a matrix, whose elements between different p orbitals transform like $yz$, $zx$ and $xy$. The combination $yz\,u_x+zx\,u_y+xy\,u_z$ is invariant, by the counting used for the quadrupole, so transverse phonons scatter holes. An L valley singles out one [111] axis. The operations that preserve the valley also preserve a vector along that axis, so a shift $\mathbf c\cdot\mathbf u$ is allowed there.

Boundaries change the electrostatics itself. Let $\mathbf q$ lie in the plane of a film much thinner than $1/q$, and let $\mathbf u$ point along the normal. The wave is transverse, but its polarisation ends at the two faces and leaves charges $\pm\mathbf P\cdot\mathbf n$ per unit area. The film then resembles a charged capacitor: the normal component of $\mathbf E+4\pi\mathbf P$ is nearly zero outside, hence also inside, and $\mathbf E=-4\pi\mathbf P_{\rm ion}/\varepsilon_\infty$. This is the field of the longitudinal bulk wave, and the frequency moves to $\omega_L$. What matters is where $\mathbf P$ begins and ends, and the angle between $\mathbf u$ and $\mathbf q$ settles that only in the bulk.

## The model beside a GaAs device

The masses, phonon energies and dielectric constants are rough typical values for GaAs, and a scattering time near 0.1 ps is the usual size for an electron able to emit an LO phonon at room temperature. The displacement of 0.001 nm is an illustration: its field of 0.81 MV/cm exceeds the rough static breakdown field of GaAs, a few tenths of a MV/cm. The scattering rate does not use this amplitude.

Non-parabolicity of the band raises the longitudinal rate by about 4 % if the change in the cell-periodic overlap is ignored. That change lowers the rate by a similar amount, so the net correction is smaller. At $10^{16}$ electrons per cm³, static screening would lower it by about 3 %. That probably overstates the effect, because the plasmon energy, 0.0043 eV, is far below $\omega_L$, and the electrons follow the phonon field poorly. The gas is nondegenerate at this density, and the highest final energy, 0.136 eV, lies below the L valley at about 0.29 eV.

Heavily doped layers break the model. The plasmon energy grows as the square root of the density, so at $10^{18}$ cm⁻³ it would be about 0.043 eV, above $\omega_L$. Plasmons and longitudinal phonons then form coupled modes, and the rate given here no longer applies. Strong fields that carry electrons to the L valley, and thin channels with nearby interfaces, bring in the other exceptions. The numerical output below lists the values used.

## Table of computed values

```
lattice constant: 0.565 nm
cell volume: 0.04509 nm^3
Born charge: 2.2 e
electronic dielectric constant: 10.9
static dielectric constant (computed): 12.94
reduced mass: 36.11 u
TO phonon energy: 0.0332 eV
LO phonon energy (computed): 0.03617 eV
dipole-lattice test, q times lattice constant: 0.5
LO lattice sum / formula: 0.9946
TO lattice sum / LO formula: -6.3e-06
wavelength: 20 nm
wavevector q: 0.3142 1/nm
displacement amplitude, both waves: 0.001 nm
ionic polarisation, both waves: 0.7817 uC/cm2
total polarisation, TO: 0.7817 uC/cm2
total polarisation, LO: 0.07172 uC/cm2
LO ionic charge density amplitude: 0.01533 e/nm^3
LO total bound charge amplitude: 0.001406 e/nm^3
LO potential amplitude, formula: 0.2578 V
LO potential amplitude, grid: 0.2578 V
LO field amplitude: 0.81 MV/cm
temperature: 300 K
effective mass / electron mass: 0.067
electron energy: 0.1 eV
electron wavevector k: 0.4193 1/nm
final k after absorption: 0.4894 1/nm
final k after emission: 0.335 1/nm
LO phonon occupation: 0.3276
1/eps_inf - 1/eps_s: 0.01446
LO absorption rate, formula: 2.015e+12 1/s
LO emission rate, formula: 6.981e+12 1/s
LO total rate, quadrature: 8.996e+12 1/s
LO scattering time: 0.111 ps
TO/LO rate, dipolar model (rounding only): 1e-30
assumed quadrupole strength: 0.6 e nm
TO/LO rate, quadrupole estimate: 1.4e-03
assumed optical deformation potential: 40 eV
band gap: 1.42 eV
p-like weight estimate: 0.055
TO/LO rate, p-admixture estimate: 7.3e-04
assumed dispersion anisotropy: 0.2
TO/LO rate, mode-mixing estimate: 1.5e-07
smallest exchanged q for TO: 0.06463 1/nm
TO/LO amplitude, retarded field: 6.9e-05
non-parabolicity: 0.613 1/eV
LO rate change, non-parabolic: 4.3 %
free-electron density: 1.0e+16 cm^-3
Debye length: 43.0 nm
LO rate change, static screening: -3.4 %
plasmon energy: 0.0043 eV
density / effective density of states: 0.023
highest final energy: 0.1362 eV
L valley energy: 0.29 eV
```
